\section*{Exponential decay of the field outside a neutral ionic plane}

\subsection*{Statement}

\textbf{Conventions.} SI units are used. The coordinate $z$ runs along the outward surface normal, and $\mathbf r=(x,y)$ lies in the plane. The elementary charge is $e>0$. A lattice-periodic function is expanded as $f(\mathbf r)=\sum_{\mathbf G}f_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$, where $\mathbf G$ runs over the two-dimensional reciprocal lattice and $G=|\mathbf G|$.

\textbf{Premises.}
\begin{enumerate}
\item The ions are rigid point charges at ideal lattice positions.
\item Each planar unit cell, of area $A$, has zero net charge.
\item No external field acts, and the potential of a plane is lattice-periodic and tends to zero, uniformly in $\mathbf r$, as $|z|\to\infty$.
\item A crystal is a stack of such planes, and its potential is the sum of theirs.
\end{enumerate}

\textbf{(a) One plane.} Let the cell of the plane $z=0$ hold charges $Q_j$ at $\mathbf r_j$. For $z\neq0$,
\begin{equation}
\phi(\mathbf r,z)=\sum_{\mathbf G\neq0}\frac{\sigma_{\mathbf G}}{2\varepsilon_0G}\,e^{i\mathbf G\cdot\mathbf r-G|z|},
\qquad
\sigma_{\mathbf G}=\frac1A\sum_jQ_je^{-i\mathbf G\cdot\mathbf r_j}.
\label{eq:plane}
\end{equation}
If $G_{\min}$ is the smallest $G$ with $\sigma_{\mathbf G}\neq0$, then for every fixed $z_0>0$ there is a finite $K(z_0)$ such that
\begin{equation}
|\phi(\mathbf r,z)|\le K(z_0)\,e^{-G_{\min}(|z|-z_0)},\qquad |z|\ge z_0 .
\label{eq:bound}
\end{equation}

\textbf{(b) Rock-salt (100).} Let the ions carry charges $\pm Ze$, let $d$ be the nearest-neighbour distance, and let the crystal fill $z\le0$, with a surface cation at the origin. Write $g=\sqrt{p^2+q^2}$. For $z>0$,
\begin{equation}
\phi=\frac{Ze}{4\pi\varepsilon_0d}\;8\!\!\sum_{p,q=1,3,5,\dots}\frac{e^{-\pi gz/d}}{g\,(1+e^{-\pi g})}\cos\frac{p\pi x}{d}\cos\frac{q\pi y}{d},
\qquad G_{\min}=\frac{\sqrt2\,\pi}{d}.
\label{eq:half}
\end{equation}

\textbf{(c) Field at a surface ion.} Let $s=+1$ at a cation and $s=-1$ at an anion. The normal field of all other ions at an unrelaxed surface site is
\begin{equation}
E_z=-s\,C\,\frac{Ze}{4\pi\varepsilon_0d^2},\qquad
C=8\pi\!\!\sum_{p,q=1,3,5,\dots}\frac{1}{e^{\pi g}+1}=0.2947.
\label{eq:field}
\end{equation}

\textbf{(d) Corrugation for a quadrupolar molecule.} Let a neutral, rigid, axially symmetric point quadrupole $\Theta$ without dipole moment stand at height $z$, with its axis at angle $\theta$ to the normal. Its electrostatic energy above a cation minus that above an anion is
\begin{equation}
\Delta U=\Theta\,P_2(\cos\theta)\,\frac{Ze}{4\pi\varepsilon_0d^3}\;8\pi^2\!\!\sum_{p,q=1,3,5,\dots}\frac{g\,e^{-\pi gz/d}}{1+e^{-\pi g}},
\qquad P_2(c)=\frac{3c^2-1}{2}.
\label{eq:corr}
\end{equation}

\subsection*{Proof of (a)}

The charge density of the plane is $\sigma(\mathbf r)\delta(z)$, where $\sigma$ is a periodic array of two-dimensional delta functions. Its Fourier coefficient is the integral of $\sigma e^{-i\mathbf G\cdot\mathbf r}$ over one cell, divided by $A$. This is the $\sigma_{\mathbf G}$ of \eqref{eq:plane}. Inserting the expansions into Poisson's equation $\nabla^2\phi=-\sigma\delta(z)/\varepsilon_0$ and comparing coefficients gives
\begin{equation}
\frac{d^2\phi_{\mathbf G}}{dz^2}-G^2\phi_{\mathbf G}=-\frac{\sigma_{\mathbf G}}{\varepsilon_0}\,\delta(z).
\label{eq:ode}
\end{equation}

\emph{The term $\mathbf G=0$.} Neutrality makes $\sigma_0=0$, so $\phi_0$ is a linear function of $z$ on the whole axis. By premise 3 it tends to zero on both sides, hence $\phi_0=0$.

\emph{The terms $\mathbf G\neq0$.} Away from $z=0$ the solutions are combinations of $e^{Gz}$ and $e^{-Gz}$. Premise 3 leaves the decaying one on each side. The delta function in \eqref{eq:ode} makes the first derivative jump, while $\phi_{\mathbf G}$ itself stays continuous, so both sides share one amplitude: $\phi_{\mathbf G}=c\,e^{-G|z|}$. Integrating \eqref{eq:ode} across $z=0$ gives the jump
\begin{equation}
\phi_{\mathbf G}'(0^+)-\phi_{\mathbf G}'(0^-)=-2Gc=-\frac{\sigma_{\mathbf G}}{\varepsilon_0},
\qquad\text{so}\qquad c=\frac{\sigma_{\mathbf G}}{2\varepsilon_0G}.
\end{equation}
This is the coefficient in \eqref{eq:plane}.

\emph{Convergence.} The coefficients are bounded, $|\sigma_{\mathbf G}|\le\sum_j|Q_j|/A$. The number of reciprocal vectors with length between $m$ and $m+1$ times a fixed unit grows at most linearly with $m$. The factor $e^{-G|z|}$ therefore makes the series converge absolutely, and uniformly for $|z|\ge z_0>0$. The same holds after multiplication by any power of $G$, so the series may be differentiated term by term.

\emph{Decay.} For $|z|\ge z_0$ and $G\ge G_{\min}$,
\begin{equation}
e^{-G|z|}=e^{-Gz_0}e^{-G(|z|-z_0)}\le e^{-Gz_0}e^{-G_{\min}(|z|-z_0)}.
\end{equation}
Summing absolute values gives \eqref{eq:bound} with $K(z_0)=\sum_{\mathbf G\neq0}|\sigma_{\mathbf G}|e^{-Gz_0}/(2\varepsilon_0G)$. The field components obey the same kind of bound, because differentiation multiplies each term by a factor of modulus at most $G$. This proves (a).

\subsection*{Proof of (b)}

\emph{Reciprocal vectors.} In the surface plane the ion at $d(m,n)$ has charge $(-1)^{m+n}Ze$. Primitive vectors of this pattern are $d(1,1)$ and $d(1,-1)$, so $A=2d^2$. Write $\mathbf G=(\pi/d)(p,q)$. The scalar products with the primitive vectors are $\pi(p+q)$ and $\pi(p-q)$, and both must be integer multiples of $2\pi$. Hence $p$ and $q$ are integers of equal parity.

\emph{Coefficients.} The cell holds a cation at the origin and an anion at $d(1,0)$, so
\begin{equation}
\sigma_{\mathbf G}=\frac{Ze}{2d^2}\left(1-e^{-i\pi p}\right)=
\begin{cases}Ze/d^2,&p,q\ \text{odd},\\0,&p,q\ \text{even}.\end{cases}
\end{equation}
The shortest vectors with a non-zero coefficient have $|p|=|q|=1$, which gives $G_{\min}=\sqrt2\,\pi/d$.

\emph{One layer.} The four sign choices of $(\pm p,\pm q)$ share the same $G=\pi g/d$, and their phase factors add up to $4\cos(p\pi x/d)\cos(q\pi y/d)$. Equation \eqref{eq:plane} becomes
\begin{equation}
\phi_{\rm layer}=\frac{Ze}{2\varepsilon_0d^2}\sum_{p,q=1,3,\dots}\frac{4d}{\pi g}\,e^{-\pi g|z|/d}\cos\frac{p\pi x}{d}\cos\frac{q\pi y}{d}.
\label{eq:layer}
\end{equation}
The prefactor $2Ze/(\pi\varepsilon_0d)$ equals $8$ times $Ze/(4\pi\varepsilon_0d)$.

\emph{The stack.} The layer with index $k=0,1,2,\dots$ lies at $z=-kd$. In rock salt the ion directly below a cation is an anion, so the charges of layer $k$ carry an additional factor $(-1)^k$. A point at height $z>0$ is a distance $z+kd$ from that layer. The sum over layers is a geometric series,
\begin{equation}
\sum_{k=0}^{\infty}(-1)^ke^{-\pi g(z+kd)/d}=\frac{e^{-\pi gz/d}}{1+e^{-\pi g}}.
\end{equation}
The order of summation may be exchanged if the double series converges absolutely. From $(p+q)^2\le2(p^2+q^2)$ follows $g\ge(p+q)/\sqrt2$. With $w=e^{-\pi/\sqrt2}$ and any $t>0$,
\begin{equation}
\sum_{p,q=1,3,\dots}e^{-\pi gt}\le\left(\frac{w^{t}}{1-w^{2t}}\right)^2 .
\label{eq:abs}
\end{equation}
With $t=k+z/d$ the right-hand side falls geometrically with $k$, so the sum over $k$ converges too. This proves \eqref{eq:half}.

\emph{Asymptotic form.} After $g=\sqrt2$ the next value is $g=\sqrt{10}$. Multiplying \eqref{eq:half} by $e^{\sqrt2\pi z/d}$ and letting $z\to\infty$ removes every term but the first:
\begin{equation}
e^{\sqrt2\pi z/d}\,\phi\;\to\;\frac{Ze}{4\pi\varepsilon_0d}\,\frac{4\sqrt2}{1+e^{-\sqrt2\pi}}\cos\frac{\pi x}{d}\cos\frac{\pi y}{d}.
\end{equation}
This first term falls by a factor $e^{\sqrt2\pi}=85.0$ when the height grows by $d$. The layers below the first multiply it by $1/(1+e^{-\sqrt2\pi})=0.9884$, since they begin with a layer of opposite sign.

\subsection*{Proof of (c)}

The other ions of the surface plane are displaced horizontally from the chosen site, so their Coulomb fields have no normal component there. The normal field comes from the layers $k\ge1$, at distances $kd$. At the site $d(m,n)$ and for odd $p,q$,
\begin{equation}
\cos(p\pi m)\cos(q\pi n)=(-1)^{m+n}=s .
\end{equation}
Taking $E_z=-\partial\phi/\partial z$ in \eqref{eq:layer} multiplies each term by $\pi g/d$ and cancels the $g$ in the denominator. Layer $k$ therefore contributes
\begin{equation}
E_z^{(k)}=s(-1)^k\,\frac{Ze}{4\pi\varepsilon_0d^2}\;8\pi\!\!\sum_{p,q=1,3,\dots}e^{-\pi gk}.
\end{equation}
By \eqref{eq:abs} with $t=k$ the sums may again be exchanged, and
\begin{equation}
\sum_{k=1}^{\infty}(-1)^ke^{-\pi gk}=-\frac{e^{-\pi g}}{1+e^{-\pi g}}=-\frac1{e^{\pi g}+1},
\end{equation}
which gives \eqref{eq:field}.

\emph{Value of $C$.} The term $p=q=1$ alone gives $8\pi/(e^{\sqrt2\pi}+1)=0.2922$. Summing all odd $p,q\le11$ gives $C=0.2947$. The omitted terms have $p\ge13$ or $q\ge13$. By the inequality for $g$ their total is at most
\begin{equation}
8\pi\cdot2\cdot\frac{w^{13}}{1-w^2}\cdot\frac{w}{1-w^2},
\end{equation}
which is less than one millionth of $C$.

\emph{Sign.} The field points into the crystal at cations and out of it at anions. The force $sZeE_z=-C(Ze)^2/(4\pi\varepsilon_0d^2)$ contains $s^2=1$, so it is the same for both species and points inward.

\subsection*{Proof of (d)}

Let the molecule consist of charges $c_i$ at displacements $\mathbf u_i$ from its centre. Its energy in the potential $\phi$ is $\sum_ic_i\phi(\mathbf R+\mathbf u_i)$. In the Taylor expansion about the centre $\mathbf R$, the zeroth-order term vanishes by neutrality and the first-order term because there is no dipole moment. For a point quadrupole the second-order term is the whole energy:
\begin{equation}
U=\tfrac12\sum_{\alpha\beta}\Big(\sum_ic_iu_{i\alpha}u_{i\beta}\Big)\partial_\alpha\partial_\beta\phi .
\label{eq:second}
\end{equation}
Axial symmetry about the unit vector $\mathbf n$ gives the second moment the form $\Theta n_\alpha n_\beta+\tau\delta_{\alpha\beta}$. Here $\Theta$ is the moment along the axis minus that along one perpendicular direction, which is the convention
\begin{equation}
\Theta=\tfrac12\sum_ic_i\left[3(\mathbf n\cdot\mathbf u_i)^2-u_i^2\right].
\end{equation}
The part with $\tau$ multiplies $\nabla^2\phi$, which is zero outside the crystal. Hence $U=\tfrac12\Theta\sum_{\alpha\beta}n_\alpha n_\beta\,\partial_\alpha\partial_\beta\phi$.

Above a surface ion each mixed second derivative of \eqref{eq:half} contains a sine that vanishes. Exchanging $p$ and $q$ shows that $\phi_{xx}=\phi_{yy}$ there, and Laplace's equation then makes both equal to $-\tfrac12\phi_{zz}$. With $n_z=\cos\theta$,
\begin{equation}
U=\tfrac12\Theta\phi_{zz}\left(\cos^2\theta-\tfrac12\sin^2\theta\right)=\tfrac12\Theta\phi_{zz}P_2(\cos\theta).
\end{equation}
A shift by $d$ along $x$ leads from a cation to an anion and changes the sign of every $\cos(p\pi x/d)$ with odd $p$. So $U$ changes sign, and the difference is $\Delta U=\Theta\phi_{zz}(0,0,z)P_2(\cos\theta)$. Two differentiations of \eqref{eq:half} multiply each term by $\pi^2g^2/d^2$, which yields \eqref{eq:corr}.

The mean of $P_2(\cos\theta)$ over uniformly distributed axes is
\begin{equation}
\tfrac12\int_{-1}^{1}P_2(c)\,dc=0 ,
\end{equation}
so this corrugation averages to zero for a molecule without preferred orientation. For $\Theta>0$, a molecule with its axis along the normal has the lower energy above anions, while one with its axis parallel to the surface has the lower energy above cations.

\subsection*{Numerical illustration: H$_2$ above LiF(100)}

The compiled lattice constant of rock-salt LiF is $a=4.028$~\AA{} (room temperature; ``Compression behavior of lithium fluoride'', NSF PAR). The cubic cell edge spans two nearest-neighbour distances, so $d=a/2=2.014$~\AA. The decay length of the leading term is
\begin{equation}
\frac1{G_{\min}}=\frac{d}{\sqrt2\,\pi}=0.453\ \text{\AA}.
\end{equation}

The ions are assigned an assumed charge number $Z=1$. The molecule is modelled as a rigid point quadrupole with the assumed moment $\Theta=0.5\,ea_0^2$, where $a_0$ is the Bohr radius. Its axis is held along the normal, so $P_2=1$, and its centre lies at the assumed height $z=3$~\AA{} above the plane of the surface nuclei. The leading term of \eqref{eq:corr}, $p=q=1$, is
\begin{equation}
\Delta U_1=\Theta\,\frac{Ze}{4\pi\varepsilon_0d^3}\,\frac{8\sqrt2\,\pi^2e^{-\sqrt2\pi z/d}}{1+e^{-\sqrt2\pi}}
=36.4\ \text{meV}.
\end{equation}
The remaining terms add 0.13 per cent of this value. In this model the upright molecule therefore has an energy higher by 36.4 meV above a lithium ion than above a fluoride ion at the same height.